# Mass reversal and light-hole exciton binding in GaAs quantum wells: a program that tests the result

```python
# Result under test: in a GaAs-like quantum well the diagonal Luttinger masses
# reverse (in-plane inverse masses g1+g2 for heavy, g1-g2 for light holes), so
# the light-hole exciton binds more strongly, except in the narrowest wells.
# Symbols (atomic units inside, eV and nm at the surface):
#   g1, g2, g3   Luttinger parameters;  hh, lh  heavy and light hole
#   plane, axis  inverse masses in the well plane and along growth (z)
#   P(z)         distribution of z = z_electron - z_hole
#   trial state  f_e(z_e) f_h(z_h) G(rho, z), with G a sum of Gaussians
#                exp(-a rho^2 - b z^2); binding is counted from the k = 0 edge
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.special import erfcx

HARTREE = const.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / const.physical_constants["Bohr radius"][0]
PI = np.pi

# rough typical parameters of a GaAs/AlGaAs well
ME, G1, G2, G3, EPS = 0.067, 7.0, 2.1, 2.9, 12.9
V_E, V_H = 0.24 / HARTREE, 0.14 / HARTREE
WELL = (1 / ME, G1, G2)
ALLOY = (1 / 0.092, 6.0, 1.7)      # rough barrier masses, for sizing only
GAP, EPS_ALLOY = 1.5, 12.0         # rough gap (eV) and barrier constant
A_SET = 1 / np.geomspace(12, 1300, 9) ** 2
B_SET = np.append(0.0, 1 / np.geomspace(20, 900, 6) ** 2)


def hole_plane(kind, params):
    return params[1] + (params[2] if kind == "hh" else -params[2])


def hole_axis(kind, params):
    return params[1] + (-2 if kind == "hh" else 2) * params[2]


def envelope(width, inv_in, inv_out, barrier, odd=False):
    """Lowest even or odd level of a finite well: energy, k, kappa."""
    top = 0.5 * width * np.sqrt(2 * barrier / inv_in)
    low, high = (PI / 2, min(PI, top)) if odd else (0.0, min(PI / 2, top))

    def numbers(x):
        k = 2 * x / width
        energy = 0.5 * inv_in * k * k
        return energy, k, np.sqrt(max(2 * (barrier - energy) / inv_out, 0.0))

    def match(x):
        _, k, kappa = numbers(x)
        if odd:
            return inv_in * k * np.cos(x) + inv_out * kappa * np.sin(x)
        return inv_in * k * np.sin(x) - inv_out * kappa * np.cos(x)

    return numbers(brentq(match, low, high))


def wave(z, width, level, odd=False):
    _, k, kappa = level
    trig = np.sin if odd else np.cos
    tail = np.exp(-kappa * np.maximum(np.abs(z) - width / 2, 0))
    f = trig(k * np.clip(z, -width / 2, width / 2)) * tail
    return f / np.sqrt(np.sum(f * f) * (z[1] - z[0]))


def simpson_weights(count, step):
    w = np.full(count, 2.0)
    w[1::2] = 4.0
    w[0] = w[-1] = 1.0
    return w * step / 3


def pair_weights(width, electron, axis, plane, barriers, n=1200, odd=False):
    """Quadrature weights on z >= 0 for P(z), and P(z) times inverse masses.
    electron, axis, plane are (well, barrier) inverse masses."""
    lev_e = envelope(width, *electron, barriers[0])
    lev_h = envelope(width, *axis, barriers[1], odd)
    half = width / 2 + 7 / min(lev_e[2], lev_h[2])
    z = np.linspace(-half, half, 2 * n + 1)
    step = z[1] - z[0]
    d_e = wave(z, width, lev_e) ** 2
    d_h = wave(z, width, lev_h, odd) ** 2
    outside = np.clip((np.abs(z) - width / 2) / step + 0.5, 0, 1)

    def local(pair):
        return pair[0] + (pair[1] - pair[0]) * outside

    def fold(x, y):
        return np.maximum(fftconvolve(x, y)[2 * n:] * step, 0)

    w = simpson_weights(2 * n + 1, step)
    p = fold(d_e, d_h)
    p_el = fold(d_e * local(electron), d_h)
    p_plane = p_el + fold(d_e, d_h * local(plane))
    p_axis = p_el + fold(d_e, d_h * local(axis))
    return step * np.arange(2 * n + 1), p * w, p_plane * w, p_axis * w


def ground(h, s):
    """Lowest generalized eigenvalue, near-dependent functions removed."""
    d = 1 / np.sqrt(np.diag(s))
    val, vec = eigh(s * np.outer(d, d))
    keep = val > 1e-10
    x = vec[:, keep] / np.sqrt(val[keep])
    m = x.T @ (h * np.outer(d, d)) @ x
    return eigh((m + m.T) / 2, eigvals_only=True)[0]


def binding(r, p, p_plane, p_axis, eps, a, b):
    """Variational binding (hartree) for given z weights."""
    asum, bsum = a[:, None] + a, b[:, None] + b
    na, nb = len(a), len(b)
    gauss = np.exp(-bsum.reshape(-1, 1) * r ** 2)
    kern = erfcx(np.sqrt(asum).reshape(-1, 1) * r) * p
    coul = (gauss @ kern.T).reshape(nb, nb, na, na)
    coul = coul * PI ** 1.5 / np.sqrt(asum)
    coul = coul.transpose(2, 0, 3, 1).reshape(na * nb, na * nb)
    over = np.kron(PI / asum, (gauss @ p).reshape(nb, nb))
    kin = np.kron(2 * PI * np.outer(a, a) / asum ** 2,
                  (gauss @ p_plane).reshape(nb, nb))
    kin += np.kron(PI / asum, 2 * np.outer(b, b)
                   * (gauss @ (p_axis * r ** 2)).reshape(nb, nb))
    return -ground(kin - coul / eps, over)


def exciton(kind, nm, plane_as=None, axis_as=None, walls=False, well=WELL,
            barrier=None, eps=EPS, n=1200, a=A_SET, b=B_SET):
    """Binding in eV; plane_as and axis_as borrow the other hole's mass."""
    out = barrier or well
    pk, ak = plane_as or kind, axis_as or kind
    heights = (1e6, 1e6) if walls else (V_E, V_H)
    weights = pair_weights(nm * NM, (well[0], out[0]),
                           (hole_axis(ak, well), hole_axis(ak, out)),
                           (hole_plane(pk, well), hole_plane(pk, out)),
                           heights, n)
    return HARTREE * binding(*weights, eps, a, b)


# ---- Luttinger matrix from p orbitals, against its spin-3/2 form ----
orb = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orb[i, j, k], orb[i, k, j] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin = [np.kron(orb[i], np.eye(2)) + np.kron(np.eye(3), pauli[i] / 2)
        for i in range(3)]
_, states = np.linalg.eigh(10 * sum(s @ s for s in spin) + spin[2])
quartet = states[:, 2:]            # m = -3/2, -1/2, 1/2, 3/2
J = [quartet.conj().T @ s @ quartet for s in spin]


def orbital_form(k):
    k = np.asarray(k, float)
    m = 6 * G3 * np.outer(k, k)
    np.fill_diagonal(m, (G1 - 2 * G2) * (k @ k) + 6 * G2 * k ** 2)
    return quartet.conj().T @ np.kron(m / 2, np.eye(2)) @ quartet


def spin_form(k):
    h = (G1 + 2.5 * G2) * np.dot(k, k) * np.eye(4, dtype=complex)
    for i in range(3):
        j = (i + 1) % 3
        h -= 2 * G2 * k[i] ** 2 * J[i] @ J[i]
        h -= 2 * G3 * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i])
    return h / 2


k_test = np.array([0.3, -0.7, 0.5])
assert np.allclose(orbital_form(k_test), spin_form(k_test), atol=1e-11)
inv_x = 2 * np.diag(orbital_form([1, 0, 0])).real
inv_z = 2 * np.diag(orbital_form([0, 0, 1])).real
for index, kind in ((3, "hh"), (2, "lh")):
    assert abs(inv_x[index] - hole_plane(kind, WELL)) < 1e-10
    assert abs(inv_z[index] - hole_axis(kind, WELL)) < 1e-10
mix_element = abs(orbital_form([1, 0, 1])[3, 2])
assert abs(mix_element - np.sqrt(3) * G3) < 1e-10
z_content = np.sum(np.abs(quartet[4:]) ** 2, axis=0)
assert abs(z_content[3]) < 1e-10 and abs(z_content[2] - 2 / 3) < 1e-10

# ---- solver against the planar and bulk hydrogen limits ----
w_plane = {q: 1 / ME + hole_plane(q, WELL) for q in ("hh", "lh")}
w_axis = {q: 1 / ME + hole_axis(q, WELL) for q in ("hh", "lh")}
flat, one = {}, np.ones(1)
for q in ("hh", "lh"):
    flat[q] = binding(np.zeros(1), one, one * w_plane[q], one * w_axis[q],
                      EPS, A_SET, np.zeros(1))
    assert abs(flat[q] * w_plane[q] * EPS ** 2 / 2 - 1) < 3e-3
r_bulk = np.linspace(0, 5000, 4001)
u = simpson_weights(4001, r_bulk[1])
w_mean = 1 / ME + G1
iso = binding(r_bulk, u, u * w_mean, u * w_mean, EPS, A_SET, A_SET)
assert abs(iso * 2 * w_mean * EPS ** 2 - 1) < 3e-3
bulk = {q: HARTREE * binding(r_bulk, u, u * w_plane[q], u * w_axis[q],
                             EPS, A_SET, A_SET) for q in ("hh", "lh")}
assert abs(bulk["lh"] / bulk["hh"] - 1) < 0.01


# ---- uncorrelated limit against a radial finite-difference solution ----
def radial_binding(kind, nm):
    r, p, _, _ = pair_weights(nm * NM, (1 / ME,) * 2,
                              (hole_axis(kind, WELL),) * 2,
                              (hole_plane(kind, WELL),) * 2, (V_E, V_H))
    step, count = 0.8, 3000
    rho = (np.arange(count) + 0.5) * step
    pot = -(1 / np.sqrt(rho[:, None] ** 2 + r ** 2)) @ (p / p.sum()) / EPS
    w = w_plane[kind]
    off = -0.5 * w * np.arange(1, count) / step
    off = off / np.sqrt(rho[:-1] * rho[1:])
    val = eigh_tridiagonal(w / step ** 2 + pot, off, eigvals_only=True,
                           select="i", select_range=(0, 0))
    return -HARTREE * val[0]


frozen = {q: exciton(q, 10, b=np.zeros(1)) for q in ("hh", "lh")}
for q in ("hh", "lh"):
    assert abs(radial_binding(q, 10) / frozen[q] - 1) < 3e-3


# ---- trial form against an expansion in many subbands of a hard box ----
def box_expansion(kind, nm, count=6, points=150):
    width = nm * NM
    z = (np.arange(points) + 0.5) * width / points
    num = np.arange(1, count + 1)
    s = np.sqrt(2 / width) * np.sin(np.outer(num, z) * PI / width)
    prod = (s[:, None] * s[None]).reshape(-1, points) * width / points
    pairs = [(i, j) for i in range(count) for j in range(count)
             if (i + j) % 2 == 0]
    I, Jh = np.array(pairs).T
    asum, na = A_SET[:, None] + A_SET, len(A_SET)
    dist = np.abs(z[:, None] - z)
    coul = np.zeros((len(I), len(I), na, na))
    for m in range(na):
        for n in range(m, na):
            t = prod @ erfcx(np.sqrt(asum[m, n]) * dist) @ prod.T
            t = t.reshape((count,) * 4)[I[:, None], I, Jh[:, None], Jh]
            coul[:, :, m, n] = t * PI ** 1.5 / np.sqrt(asum[m, n])
            coul[:, :, n, m] = coul[:, :, m, n]
    size = len(I) * na
    coul = coul.transpose(0, 2, 1, 3).reshape(size, size)
    level = (PI / width) ** 2 / 2 * ((num[I] ** 2 - 1) / ME
                                     + (num[Jh] ** 2 - 1)
                                     * hole_axis(kind, WELL))
    unit = np.eye(len(I))
    kin = np.kron(unit, 2 * PI * w_plane[kind] * np.outer(A_SET, A_SET)
                  / asum ** 2) + np.kron(np.diag(level), PI / asum)
    return -HARTREE * ground(kin - coul / EPS, np.kron(unit, PI / asum))


box_trial = {q: exciton(q, 10, walls=True) for q in ("hh", "lh")}
box_full = {q: box_expansion(q, 10) for q in ("hh", "lh")}
for q in ("hh", "lh"):
    assert abs(box_trial[q] / box_full[q] - 1) < 0.01

# ---- both bindings against width, and the crossover ----
widths = [0.5, 1, 2, 3, 4, 5, 7, 10, 15, 20]
table = {q: np.array([exciton(q, x) for x in widths]) for q in ("hh", "lh")}
gain = table["lh"] - table["hh"]
assert gain[0] < 0 < gain[-1]
assert np.count_nonzero(np.diff(np.sign(gain))) == 1


def crossover(**options):
    return brentq(lambda x: exciton("lh", x, **options)
                  - exciton("hh", x, **options), 0.5, 10, xtol=0.003)


cross = crossover()
cross_alloy = crossover(barrier=ALLOY)
main = {q: table[q][widths.index(10)] for q in ("hh", "lh")}
narrow = {q: table[q][widths.index(1)] for q in ("hh", "lh")}

# ---- causes: exchange one ingredient at a time ----
lh_plane_swapped = exciton("lh", 10, plane_as="hh")
assert lh_plane_swapped < main["hh"] < main["lh"]
lh_axis_swapped = exciton("lh", 1, axis_as="hh")
assert narrow["lh"] < narrow["hh"] < lh_axis_swapped
hard = {q: exciton(q, 1, walls=True) for q in ("hh", "lh")}
assert hard["lh"] > hard["hh"]


def leakage(kind, nm):
    width, inv = nm * NM, hole_axis(kind, WELL)
    level = envelope(width, inv, inv, V_H)
    _, k, kappa = level
    inside = width / 2 + np.sin(k * width) / (2 * k)
    outside = np.cos(k * width / 2) ** 2 / kappa
    return outside / (inside + outside)


assert leakage("lh", 1) > leakage("hh", 1)

# ---- convergence: larger Gaussian sets and a finer z grid ----
big = dict(n=2000, a=1 / np.geomspace(8, 1600, 12) ** 2,
           b=np.append(0.0, 1 / np.geomspace(15, 1100, 8) ** 2))
shift = {(q, x): exciton(q, x, **big) - exciton(q, x)
         for q in ("hh", "lh") for x in (1, 10)}
assert max(abs(v) for v in shift.values()) < 5e-5


# ---- neglected valence mixing: s exciton coupled to p exciton ----
def p_kernel(asum, r):
    e = erfcx(np.sqrt(asum) * r)
    return PI ** 1.5 * (0.5 * asum ** -1.5 * e - r ** 2 * e / np.sqrt(asum)
                        + r / (asum * np.sqrt(PI)))


def s_p_coupling(a_s, a_p):
    return 2 * PI * a_s / (a_s + a_p) ** 2


def p_kinetic(a1, a2):
    return 4 * PI * a1 * a2 / (a1 + a2) ** 3


x1, x2 = 0.7, 1.9
ref = quad(lambda t: 2 * PI * t ** 3 * np.exp(-x1 * t * t)
           / np.sqrt(t * t + 0.64), 0, 12)[0]
assert abs(p_kernel(x1, 0.8) / ref - 1) < 1e-7
damp = 1 / (4 * x1) + 1 / (4 * x2)
ref = quad(lambda k: k ** 3 * np.exp(-damp * k * k), 0, 30)[0]
assert abs(s_p_coupling(x1, x2) / (ref * PI / (4 * x1 * x2 ** 2)) - 1) < 1e-7
ref = quad(lambda k: k ** 5 * np.exp(-damp * k * k), 0, 30)[0]
assert abs(p_kinetic(x1, x2) / (ref * PI / (16 * x1**2 * x2**2)) - 1) < 1e-7


def mixed_exciton(kind, nm):
    """Binding with the nearest opposite-parity channel; depth of the free
    pair band minimum below k = 0; subband separation (all eV)."""
    width, other = nm * NM, "lh" if kind == "hh" else "hh"
    inv1, inv2 = hole_axis(kind, WELL), hole_axis(other, WELL)
    lev1 = envelope(width, inv1, inv1, V_H)
    lev2 = envelope(width, inv2, inv2, V_H, odd=True)
    half = width / 2 + 12 / min(lev1[2], lev2[2])
    z = np.linspace(-half, half, 8001)
    f1, f2 = wave(z, width, lev1), wave(z, width, lev2, odd=True)
    momentum = abs(np.sum(f1 * np.gradient(f2, z)) * (z[1] - z[0]))
    c, delta = mix_element * momentum, lev2[0] - lev1[0]
    asum, aa = A_SET[:, None] + A_SET, np.outer(A_SET, A_SET)

    def average(hole, odd, kernel):
        r, p, _, _ = pair_weights(width, (1 / ME,) * 2,
                                  (hole_axis(hole, WELL),) * 2,
                                  (hole_plane(hole, WELL),) * 2,
                                  (V_E, V_H), odd=odd)
        return kernel(asum[..., None], r) @ (p / p.sum())

    coul_s = average(kind, False, lambda s, r: PI ** 1.5 / np.sqrt(s)
                     * erfcx(np.sqrt(s) * r))
    coul_p = average(other, True, p_kernel)
    h_s = 2 * PI * w_plane[kind] * aa / asum ** 2 - coul_s / EPS
    h_p = (w_plane[other] * p_kinetic(A_SET[:, None], A_SET)
           - coul_p / EPS + delta * PI / asum ** 2)
    link = c * s_p_coupling(A_SET[:, None], A_SET)
    zero = np.zeros_like(asum)
    energy = ground(np.block([[h_s, link], [link.T, h_p]]),
                    np.block([[PI / asum, zero], [zero, PI / asum ** 2]]))
    k = np.linspace(0, 0.03, 3001)
    e1 = w_plane[kind] * k ** 2 / 2
    e2 = delta + w_plane[other] * k ** 2 / 2
    lower = (e1 + e2) / 2 - np.sqrt((e1 - e2) ** 2 / 4 + (c * k) ** 2)
    return -energy * HARTREE, -lower.min() * HARTREE, delta * HARTREE


mixed = {q: mixed_exciton(q, 10) for q in ("hh", "lh")}
assert mixed["lh"][0] - frozen["lh"] > mixed["hh"][0] - frozen["hh"] > 0
assert mixed["lh"][0] - mixed["lh"][1] > mixed["hh"][0] - mixed["hh"][1]

# ---- other neglected effects at 10 nm ----
e_level = HARTREE * envelope(10 * NM, 1 / ME, 1 / ME, V_E)[0]
heavier = (1 / (ME * (1 + 2 * e_level / GAP)), G1, G2)
thermal = const.k * 300 / const.e

print(f"inputs (rough): me {ME} m0, g1 {G1}, g2 {G2}, g3 {G3}, eps {EPS}")
print(f"barriers: electron {V_E*HARTREE:.2f} eV, hole {V_H*HARTREE:.2f} eV")
for q, i in (("hh", 3), ("lh", 2)):
    print(f"{q}: Z-orbital share {abs(z_content[i]):.3f}; mass along z "
          f"{1/inv_z[i]:.3f} m0, in plane {1/inv_x[i]:.3f} m0")
    print(f"{q}: pair reduced mass in plane {1/w_plane[q]:.4f} m0, "
          f"along z {1/w_axis[q]:.4f} m0")
    print(f"{q}: strict-plane binding {2*HARTREE/w_plane[q]/EPS**2:.5f} eV, "
          f"diagonal bulk {bulk[q]:.5f} eV")
print("width (nm) | hh binding (eV) | lh binding (eV) | lh - hh (eV)")
for x, h, l in zip(widths, table["hh"], table["lh"]):
    print(f"{x:5.1f}  {h:.5f}  {l:.5f}  {l-h:+.5f}")
print(f"MAIN 10 nm: hh {main['hh']:.5f} eV = {1e3*main['hh']:.2f} meV; "
      f"lh {main['lh']:.5f} eV = {1e3*main['lh']:.2f} meV")
print(f"MAIN crossover width {cross:.2f} nm = {10*cross:.1f} angstrom")
for x in (1, 10):
    print(f"hole probability in barriers at {x} nm: "
          f"hh {leakage('hh', x):.3f}, lh {leakage('lh', x):.3f}")
print(f"10 nm, lh given hh in-plane mass: {lh_plane_swapped:.5f} eV")
print(f"1 nm, lh given hh z mass: {lh_axis_swapped:.5f} eV")
print(f"1 nm, infinite walls: hh {hard['hh']:.5f}, lh {hard['lh']:.5f} eV")
for q in ("hh", "lh"):
    print(f"{q} 10 nm hard box: trial {box_trial[q]:.5f} eV, "
          f"many subbands {box_full[q]:.5f} eV")
    print(f"{q} convergence shift: 1 nm {shift[q, 1]:+.1e} eV, "
          f"10 nm {shift[q, 10]:+.1e} eV")
print("neglected effects at 10 nm:")
for q in ("hh", "lh"):
    b_mix, depth, gap = mixed[q]
    print(f"{q} G without z dependence: unmixed {frozen[q]:.5f} eV, "
          f"mixed {b_mix:.5f} eV")
    print(f"{q} mixing partner {gap:.4f} eV above; pair band minimum "
          f"{depth:.5f} eV below k=0")
    print(f"{q} shift from barrier masses "
          f"{exciton(q, 10, barrier=ALLOY)-main[q]:+.5f} eV, "
          f"nonparabolic electron {exciton(q, 10, well=heavier)-main[q]:+.5f} eV")
    print(f"{q} shift if eps = {EPS_ALLOY} everywhere "
          f"{exciton(q, 10, eps=EPS_ALLOY)-main[q]:+.5f} eV")
    radius = EPS * w_plane[q] / NM
    print(f"{q} radius scale eps/mu {radius:.1f} nm, in-plane ionising "
          f"field scale {10*main[q]/radius:.4f} MV/cm")
print(f"barrier masses (rough): me {1/ALLOY[0]:.3f} m0, g1 {ALLOY[1]}, "
      f"g2 {ALLOY[2]}; crossover becomes {cross_alloy:.2f} nm")
print(f"electron level at 10 nm {e_level:.4f} eV, gap (rough) {GAP} eV")
print(f"kT at 300 K: {thermal:.4f} eV")
print("OK")
```

Printed output:

```
inputs (rough): me 0.067 m0, g1 7.0, g2 2.1, g3 2.9, eps 12.9
barriers: electron 0.24 eV, hole 0.14 eV
hh: Z-orbital share 0.000; mass along z 0.357 m0, in plane 0.110 m0
hh: pair reduced mass in plane 0.0416 m0, along z 0.0564 m0
hh: strict-plane binding 0.01361 eV, diagonal bulk 0.00376 eV
lh: Z-orbital share 0.667; mass along z 0.089 m0, in plane 0.204 m0
lh: pair reduced mass in plane 0.0504 m0, along z 0.0383 m0
lh: strict-plane binding 0.01650 eV, diagonal bulk 0.00375 eV
width (nm) | hh binding (eV) | lh binding (eV) | lh - hh (eV)
  0.5  0.00665  0.00617  -0.00048
  1.0  0.00801  0.00776  -0.00025
  2.0  0.00901  0.00924  +0.00023
  3.0  0.00920  0.00972  +0.00052
  4.0  0.00912  0.00980  +0.00069
  5.0  0.00894  0.00971  +0.00077
  7.0  0.00852  0.00934  +0.00082
 10.0  0.00792  0.00872  +0.00080
 15.0  0.00714  0.00785  +0.00071
 20.0  0.00655  0.00718  +0.00063
MAIN 10 nm: hh 0.00792 eV = 7.92 meV; lh 0.00872 eV = 8.72 meV
MAIN crossover width 1.48 nm = 14.8 angstrom
hole probability in barriers at 1 nm: hh 0.602, lh 0.859
hole probability in barriers at 10 nm: hh 0.008, lh 0.045
10 nm, lh given hh in-plane mass: 0.00769 eV
1 nm, lh given hh z mass: 0.00914 eV
1 nm, infinite walls: hh 0.01252, lh 0.01495 eV
hh 10 nm hard box: trial 0.00851 eV, many subbands 0.00852 eV
hh convergence shift: 1 nm +3.6e-07 eV, 10 nm +3.4e-07 eV
lh 10 nm hard box: trial 0.00971 eV, many subbands 0.00971 eV
lh convergence shift: 1 nm +3.0e-07 eV, 10 nm +2.9e-07 eV
neglected effects at 10 nm:
hh G without z dependence: unmixed 0.00782 eV, mixed 0.00836 eV
hh mixing partner 0.0782 eV above; pair band minimum -0.00000 eV below k=0
hh shift from barrier masses -0.00000 eV, nonparabolic electron +0.00015 eV
hh shift if eps = 12.0 everywhere +0.00103 eV
hh radius scale eps/mu 16.4 nm, in-plane ionising field scale 0.0048 MV/cm
lh G without z dependence: unmixed 0.00861 eV, mixed 0.01001 eV
lh mixing partner 0.0074 eV above; pair band minimum -0.00000 eV below k=0
lh shift from barrier masses +0.00000 eV, nonparabolic electron +0.00019 eV
lh shift if eps = 12.0 everywhere +0.00111 eV
lh radius scale eps/mu 13.5 nm, in-plane ionising field scale 0.0064 MV/cm
barrier masses (rough): me 0.092 m0, g1 6.0, g2 1.7; crossover becomes 1.23 nm
electron level at 10 nm 0.0324 eV, gap (rough) 1.5 eV
kT at 300 K: 0.0259 eV
OK
```
